# Weibull Slope from the Area Dependence of Gate-Stack Breakdown: test program

```python
# Result under test: for weakest-link breakdown with Weibull lives,
#     beta = ln(A_L/A_S) / ln(eta_S/eta_L),
# so a 1000-fold area ratio and a 100-fold life ratio give beta = 1.5.
# A_S, A_L: small and large capacitor areas; eta_S, eta_L: their
# characteristic lives (63.2 % failed); beta: Weibull slope.
# Without a Weibull law the same quotient is the average slope of
# ln(-ln(survival)) against ln(time) between eta_L and eta_S.
# Stack parameters are rough values in the HfO2/SiO2 regime.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm

rng = np.random.default_rng(2718)
area_small, area_large = 10.0, 10000.0          # um2
life_small, life_large = 10000.0, 100.0         # s
area_ratio = area_large / area_small
life_ratio = life_small / life_large
log_area, log_life = np.log(area_ratio), np.log(life_ratio)


def slope_from_ratios(areas, lives):
    return np.log(areas) / np.log(lives)


beta = slope_from_ratios(area_ratio, life_ratio)
assert abs(beta - 1.5) < 1e-12
wrong_slope = log_life / log_area
wrong_life_ratio = area_ratio ** (1 / wrong_slope)

print(f"Small area: {area_small:.0f} um2")
print(f"Large area: {area_large:.0f} um2")
print(f"Small-area characteristic life: {life_small:.0f} s")
print(f"Large-area characteristic life: {life_large:.0f} s")
print(f"ln(area ratio): {log_area:.4f} (no unit)")
print(f"ln(life ratio): {log_life:.4f} (no unit)")
print(f"Inferred Weibull slope: {beta:.4f} (no unit)")
print(f"Inverted (wrong) quotient: {wrong_slope:.4f} (no unit)")
print(f"Life ratio it would need: {wrong_life_ratio:.0f} (no unit)")

# Explicit weakest link: draw every part and keep the earliest failure.
fraction_63 = 1 - np.exp(-1)
for true_slope in (1.5, 2.5):
    small_lives = rng.weibull(true_slope, 400000)
    large_lives = np.concatenate([
        rng.weibull(true_slope, (500, int(area_ratio))).min(axis=1)
        for _ in range(20)])
    found = []
    for fraction in (fraction_63, 0.5):
        ratio = (np.quantile(small_lives, fraction)
                 / np.quantile(large_lives, fraction))
        found.append(slope_from_ratios(area_ratio, ratio))
        # About six standard errors of the sampled quantiles.
        assert abs(found[-1] / true_slope - 1) < 0.012
    print(f"Simulated slope {true_slope}: from 63.2 % {found[0]:.3f}, "
          f"median {found[1]:.3f}")

# A lognormal law tuned to the same two characteristic lives.
z_small = norm.isf(np.exp(-1))
z_large = norm.isf(np.exp(-1 / area_ratio))
log_sigma = log_life / (z_small - z_large)
log_median = np.log(life_small) - log_sigma * z_small


def lognormal_life(number_of_parts):
    def excess_hazard(log_time):
        z = (log_time - log_median) / log_sigma
        return -number_of_parts * norm.logsf(z) - 1
    return np.exp(brentq(excess_hazard, np.log(1e-2), np.log(1e7)))


def lognormal_slope(log_time):
    z = (log_time - log_median) / log_sigma
    return norm.pdf(z) / (log_sigma * norm.sf(z) * -norm.logsf(z))


logn_small, logn_large = lognormal_life(1), lognormal_life(area_ratio)
assert abs(logn_small / logn_large / life_ratio - 1) < 1e-7
average_slope = quad(lognormal_slope, np.log(logn_large),
                     np.log(logn_small))[0] / np.log(logn_small / logn_large)
assert abs(average_slope - beta) < 1e-7
slope_early = lognormal_slope(np.log(logn_large))
slope_late = lognormal_slope(np.log(logn_small))
assert slope_early > beta > slope_late
middle_parts = np.sqrt(area_ratio)
middle_weibull = life_small * middle_parts ** (-1 / beta)
middle_lognormal = lognormal_life(middle_parts)
assert middle_lognormal < 0.7 * middle_weibull
print(f"Lognormal sigma of ln(life): {log_sigma:.4f} (no unit)")
print(f"Lognormal average slope: {average_slope:.4f} (no unit)")
print(f"Lognormal local slope at 100 s: {slope_early:.3f} (no unit)")
print(f"Lognormal local slope at 10000 s: {slope_late:.3f} (no unit)")
print(f"Intermediate area: {area_small * middle_parts:.1f} um2")
print(f"Its life, Weibull: {middle_weibull:.1f} s")
print(f"Its life, lognormal: {middle_lognormal:.1f} s")

# Sampling error: geometric means versus slopes fitted to the spread.
sample_size, replicas = 30, 4000
log_small = np.log(life_small * rng.weibull(beta, (replicas, sample_size)))
log_large = np.log(life_large * rng.weibull(beta, (replicas, sample_size)))
scaling_slopes = log_area / (log_small.mean(axis=1) - log_large.mean(axis=1))
scaling_error = (beta * np.sqrt(2 / sample_size)
                 * np.pi / np.sqrt(6) / log_area)
assert abs(scaling_slopes.std() / scaling_error - 1) < 0.06


def maximum_likelihood_slopes(log_lives):
    x = log_lives - log_lives.mean(axis=1, keepdims=True)
    low, high = np.full(len(x), 0.1), np.full(len(x), 15.0)
    for _ in range(45):
        middle = (low + high) / 2
        weights = np.exp(middle[:, None] * x)
        score = (weights * x).sum(axis=1) / weights.sum(axis=1) - 1 / middle
        low = np.where(score < 0, middle, low)
        high = np.where(score < 0, high, middle)
    return (low + high) / 2


spread_slopes = (maximum_likelihood_slopes(log_small)
                 + maximum_likelihood_slopes(log_large)) / 2
assert spread_slopes.std() > 1.5 * scaling_slopes.std()
print(f"Capacitors of each size: {sample_size} (count)")
print(f"Slope error, scaling formula: {scaling_error:.4f} (no unit)")
print(f"Slope error, scaling simulated: {scaling_slopes.std():.4f} (no unit)")
print(f"Slope error, two spread fits: {spread_slopes.std():.4f} (no unit)")

# Rough stack and stress parameters.
oxide_nm, hafnia_nm, k_oxide, k_hafnia = 1.0, 2.0, 3.9, 20.0
stack_voltage, voltage_exponent = 2.0, 40.0
leakage, resistance = 1.0, 50.0                 # A/cm2, ohm
temperature, activation_eV = 398.0, 0.6         # K, eV
equivalent_nm = oxide_nm + hafnia_nm * k_oxide / k_hafnia
oxide_field = 10 * stack_voltage / equivalent_nm
hafnia_field = oxide_field * k_oxide / k_hafnia
assert abs((oxide_field * oxide_nm + hafnia_field * hafnia_nm) / 10
           - stack_voltage) < 1e-12
print(f"SiO2, HfO2 thickness: {oxide_nm:.1f}, {hafnia_nm:.1f} nm")
print(f"SiO2, HfO2 permittivity: {k_oxide}, {k_hafnia} (relative)")
print(f"Stack voltage: {stack_voltage:.1f} V")
print(f"SiO2 field: {oxide_field:.2f} MV/cm")
print(f"HfO2 field: {hafnia_field:.2f} MV/cm")
print(f"Voltage exponent of life: {voltage_exponent:.0f} (no unit)")
print(f"Leakage density: {leakage:.1f} A/cm2")
print(f"Series resistance: {resistance:.0f} ohm")

# Each entry is the change of ln(life ratio) caused by one effect.
log_shifts = {}
current_large = leakage * area_large * 1e-8
current_small = leakage * area_small * 1e-8
drop_large, drop_small = current_large * resistance, current_small * resistance
log_shifts["series drop"] = voltage_exponent * np.log(
    (stack_voltage - drop_large) / (stack_voltage - drop_small))

silicon_conductivity = 100.0                    # W/(m K)
radius = np.sqrt(area_large * 1e-12 / np.pi)
heating = current_large * stack_voltage / (4 * silicon_conductivity * radius)
boltzmann_eV = constants.k / constants.e
log_shifts["self-heating"] = activation_eV / boltzmann_eV * (
    1 / temperature - 1 / (temperature + heating))

width_loss = 0.1                                # um, whole side
actual_small = (np.sqrt(area_small) - width_loss) ** 2
actual_large = (np.sqrt(area_large) - width_loss) ** 2
log_shifts["width loss"] = np.log(actual_large / actual_small
                                  / area_ratio) / beta

delay = 5.0                                     # s
log_shifts["detection delay"] = np.log(
    (life_small + delay) / (life_large + delay) / life_ratio)

# Thickness variation: life of a part is multiplied by exp(g), g normal.
thickness_spread = 0.01
g_sigma = voltage_exponent * thickness_spread
nodes, weights = np.polynomial.hermite_e.hermegauss(80)
weights = weights / np.sqrt(2 * np.pi)


def varied_life(parts_sharing_g, independent_groups):
    def excess_hazard(log_time):
        hazard = parts_sharing_g * np.exp(
            beta * (log_time - np.log(life_small) - g_sigma * nodes))
        return -independent_groups * np.log(weights @ np.exp(-hazard)) - 1
    return np.exp(brentq(excess_hazard, np.log(1.0), np.log(1e5)))


varied_small = varied_life(1, 1)
uniform_large = varied_life(area_ratio, 1)
patchy_large = varied_life(1, area_ratio)
assert abs(varied_small / uniform_large / life_ratio - 1) < 1e-7
patchy_shift = np.log(patchy_large / life_large)
assert abs(patchy_shift + beta * g_sigma ** 2 / 2) < 2e-3
log_shifts["patchy thickness"] = np.log(
    varied_small / patchy_large / life_ratio)

broadened = (np.log(rng.weibull(beta, 400000))
             + g_sigma * rng.standard_normal(400000))
spread_slope = np.pi / np.sqrt(6) / broadened.std()
spread_formula = beta / np.sqrt(1 + 6 * (beta * g_sigma / np.pi) ** 2)
assert abs(spread_slope / spread_formula - 1) < 0.01

print(f"Series drop, large capacitor: {1000 * drop_large:.2f} mV")
print(f"Stress temperature: {temperature:.0f} K")
print(f"Activation energy: {activation_eV:.1f} eV")
print(f"Silicon conductivity: {silicon_conductivity:.0f} W/(m K)")
print(f"Self-heating, large capacitor: {heating:.4f} K")
print(f"Width loss per side length: {width_loss:.1f} um")
print(f"Detection delay: {delay:.0f} s")
print(f"Relative thickness spread: {100 * thickness_spread:.1f} %")
print(f"Resulting sigma of ln(life): {g_sigma:.2f} (no unit)")
for effect, shift in log_shifts.items():
    returned = slope_from_ratios(area_ratio, life_ratio * np.exp(shift))
    first_order = -beta * shift / log_life
    assert abs(returned - beta - first_order) <= (
        1.5 * beta * (shift / log_life) ** 2 + 1e-12)
    print(f"Slope returned with {effect}: {returned:.4f} (no unit)")
uniform_slope = slope_from_ratios(area_ratio, varied_small / uniform_large)
print(f"Scaling slope, uniform thickness: {uniform_slope:.4f} (no unit)")
print(f"Spread slope, uniform thickness: {spread_slope:.3f} (no unit)")
print(f"Spread slope by formula: {spread_formula:.3f} (no unit)")

print("ALL CHECKS PASSED")
```

Running it gives:

```
Small area: 10 um2
Large area: 10000 um2
Small-area characteristic life: 10000 s
Large-area characteristic life: 100 s
ln(area ratio): 6.9078 (no unit)
ln(life ratio): 4.6052 (no unit)
Inferred Weibull slope: 1.5000 (no unit)
Inverted (wrong) quotient: 0.6667 (no unit)
Life ratio it would need: 31623 (no unit)
Simulated slope 1.5: from 63.2 % 1.501, median 1.501
Simulated slope 2.5: from 63.2 % 2.504, median 2.503
Lognormal sigma of ln(life): 1.3435 (no unit)
Lognormal average slope: 1.5000 (no unit)
Lognormal local slope at 100 s: 2.508 (no unit)
Lognormal local slope at 10000 s: 0.763 (no unit)
Intermediate area: 316.2 um2
Its life, Weibull: 1000.0 s
Its life, lognormal: 519.1 s
Capacitors of each size: 30 (count)
Slope error, scaling formula: 0.0719 (no unit)
Slope error, scaling simulated: 0.0719 (no unit)
Slope error, two spread fits: 0.1707 (no unit)
SiO2, HfO2 thickness: 1.0, 2.0 nm
SiO2, HfO2 permittivity: 3.9, 20.0 (relative)
Stack voltage: 2.0 V
SiO2 field: 14.39 MV/cm
HfO2 field: 2.81 MV/cm
Voltage exponent of life: 40 (no unit)
Leakage density: 1.0 A/cm2
Series resistance: 50 ohm
Series drop, large capacitor: 5.00 mV
Stress temperature: 398 K
Activation energy: 0.6 eV
Silicon conductivity: 100 W/(m K)
Self-heating, large capacitor: 0.0089 K
Width loss per side length: 0.1 um
Detection delay: 5 s
Relative thickness spread: 1.0 %
Resulting sigma of ln(life): 0.40 (no unit)
Slope returned with series drop: 1.5333 (no unit)
Slope returned with self-heating: 1.4999 (no unit)
Slope returned with width loss: 1.4866 (no unit)
Slope returned with detection delay: 1.5159 (no unit)
Slope returned with patchy thickness: 1.4596 (no unit)
Scaling slope, uniform thickness: 1.5000 (no unit)
Spread slope, uniform thickness: 1.362 (no unit)
Spread slope by formula: 1.359 (no unit)
ALL CHECKS PASSED
```
